**Lanczos continued fraction for a 3d → 4f multiplet spectrum**

The program computes $G(z)=\phi^T(z-H)^{-1}\phi$ for $3d^{10}4f^2\to3d^94f^3$, where $\phi$ is the dipole-excited state, $H$ the final-state Hamiltonian and $z=\omega+i\Gamma$, and compares $M$ Lanczos steps with dense diagonalisation. It asserts that moments below order $2M$ are conserved, that the defect at order $2M$ equals the product formula in the coefficients $b_j$, and that the exact error formula holds at $M=20$. For a reorthogonalised run it also asserts the residual bound and the Chebyshev bound at every step and for four values of $\Gamma$. Further assertions cover the configuration average, rotational invariance, the dipole sum rule and the number of lines. In the reorthogonalised run the error first falls below $10^{-3}$ of the peak after 191 steps at $\Gamma=0.1$ eV and after 47 at 0.8 eV. Rounding inflates the first count: the recursion confined to the 176 reached lines needs 163 steps there. Without reorthogonalisation, overlaps above $10^{-8}$ appear from about vector 56, depending on rounding, and poles repeat, yet the final spectrum agrees with the dense result to about $10^{-14}$ of the peak. Even with reorthogonalisation, rounding carries the vectors out of the exact Krylov space, so the recursion does not end at the 176 lines reached.

## Numerical verification

```python
"""
Core-level absorption 3d^10 4f^2 -> 3d^9 4f^3 by Lanczos recursion.

Result under test: with phi = T g (dipole operator on the ground state) and
G(z) = <phi|(z-H)^-1|phi>, z = energy + i*gamma, the M-step continued fraction
  * conserves the moments 0..2M-1 and misses moment 2M by |phi|^2 prod b_j^2,
  * has the error |phi|^2 (b_M y_M)^2 <v_{M+1}|(z-H)^-1|v_{M+1}>, where y_M is
    the last component of (z-T_M)^-1 e_1, and obeys a Chebyshev bound,
  * stays correct after the Lanczos vectors v_j have lost orthogonality.
a_j, b_j: diagonal and off-diagonal elements of the tridiagonal matrix T_M.
gamma: Lorentzian half width at half maximum.  Energies in eV, measured from
the average energy of the final configuration; radial dipole integral = 1.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy.linalg import block_diag
from sympy.physics.wigner import wigner_3j

# Round model parameters (eV): Slater integrals and spin-orbit constants.
F_FF = {2: 12.0, 4: 8.0, 6: 6.0}
F_DF = {2: 8.0, 4: 4.0}
G_DF = {1: 6.0, 3: 3.5, 5: 2.5}
ZETA = {2: 7.0, 3: 0.1}
BROADENINGS = (0.1, 0.2, 0.4, 0.8)
LOOSE, TIGHT = 1e-3, 1e-8      # error of the spectrum relative to its peak

# Spin orbitals (l, m, 2*spin): numbers 0-9 are 3d, 10-23 are 4f.
ORBITALS = [(l, m, s) for l in (2, 3) for m in range(-l, l + 1) for s in (-1, 1)]
TWICE_M = [2 * m + s for _, m, s in ORBITALS]


@lru_cache(None)
def tensor(l, m, k, lp, mp):
    """<l m| C^k_{m-mp} |lp mp> for the normalised spherical harmonic C^k."""
    if abs(m - mp) > k:
        return 0.0
    value = wigner_3j(l, k, lp, 0, 0, 0) * wigner_3j(l, k, lp, -m, m - mp, mp)
    return (-1.0) ** m * ((2 * l + 1) * (2 * lp + 1)) ** 0.5 * float(value)


def coulomb(i, j, p, q):
    """<i j|1/r12|p q>, electron 1 going p -> i and electron 2 going q -> j."""
    (li, mi, si), (lj, mj, sj) = ORBITALS[i], ORBITALS[j]
    (lp, mp, sp), (lq, mq, sq) = ORBITALS[p], ORBITALS[q]
    if si != sp or sj != sq or mi + mj != mp + mq:
        return 0.0
    if li == lp and lj == lq:
        radial = F_FF if li == lj else F_DF
    else:
        radial = G_DF
    return sum(value * (-1.0) ** (mi - mp) * tensor(li, mi, k, lp, mp)
               * tensor(lj, mj, k, lq, mq) for k, value in radial.items())


# Two-electron scattering within the configuration; d-d pairs give a constant.
PAIRS = [pair for pair in combinations(range(24), 2) if pair[1] >= 10]
GROUPS = {}
for p, q in PAIRS:
    label = (p < 10, ORBITALS[p][1] + ORBITALS[q][1], ORBITALS[p][2] + ORBITALS[q][2])
    GROUPS.setdefault(label, []).append((p, q))
SCATTER = {(p, q): [(i, j, coulomb(i, j, p, q) - coulomb(i, j, q, p)) for i, j in group]
           for group in GROUPS.values() for p, q in group}
PAIR_ENERGY = {pair: next(x for i, j, x in targets if (i, j) == pair)
               for pair, targets in SCATTER.items()}
SPIN_ORBIT = []
for l, m, s in ORBITALS:
    targets = [(ORBITALS.index((l, m, s)), ZETA[l] * m * s / 2)]
    if abs(m + s) <= l:
        flip = 0.5 * (l * (l + 1) - m * (m + s)) ** 0.5
        targets.append((ORBITALS.index((l, m + s, -s)), ZETA[l] * flip))
    SPIN_ORBIT.append(targets)


def determinants(d_electrons, f_electrons, twice_m=None):
    """Bit patterns of all determinants, optionally with fixed 2*M_J."""
    return [sum(1 << p for p in d + f)
            for d in combinations(range(10), d_electrons)
            for f in combinations(range(10, 24), f_electrons)
            if twice_m is None or sum(TWICE_M[p] for p in d + f) == twice_m]


def occupied(det):
    return [p for p in range(24) if det >> p & 1]


def move(det, removed, added):
    """Annihilate, then create, in the given order; returns (sign, new)."""
    sign = 1
    for p in removed:
        if (det & ((1 << p) - 1)).bit_count() & 1:
            sign = -sign
        det ^= 1 << p
    for p in added:
        if det >> p & 1:
            return 0, det
        if (det & ((1 << p) - 1)).bit_count() & 1:
            sign = -sign
        det ^= 1 << p
    return sign, det


def hamiltonian(dets):
    index = {det: n for n, det in enumerate(dets)}
    matrix = np.zeros((len(dets), len(dets)))
    for column, det in enumerate(dets):
        filled = occupied(det)
        for p in filled:
            for i, value in SPIN_ORBIT[p]:
                sign, new = move(det, (p,), (i,))
                if sign:
                    matrix[index[new], column] += sign * value
        for pair in combinations(filled, 2):
            for i, j, value in SCATTER.get(pair, ()):
                sign, new = move(det, pair, (j, i))
                if sign:
                    matrix[index[new], column] += sign * value
    assert np.allclose(matrix, matrix.T, atol=1e-10)
    return (matrix + matrix.T) / 2


# Average energy of 3d^9 4f^3: explicit mean over determinants against 3j sums.
energies = []
for det in determinants(9, 3):
    filled = occupied(det)
    energies.append(sum(PAIR_ENERGY.get(pair, 0.0) for pair in combinations(filled, 2))
                    + sum(SPIN_ORBIT[p][0][1] for p in filled))
average = float(np.mean(energies))
pair_ff = -7 / 13 * sum(x * float(wigner_3j(3, k, 3, 0, 0, 0)) ** 2 for k, x in F_FF.items())
pair_df = -1 / 2 * sum(x * float(wigner_3j(2, k, 3, 0, 0, 0)) ** 2 for k, x in G_DF.items())
assert abs(average - (3 * pair_ff + 27 * pair_df)) < 1e-9

# Final-state sectors, labelled by 2*M_J: (determinants, H, eigenvalues, eigenvectors).
SECTOR = {}
for twice_m in (4, 6, 8, 10):
    dets = determinants(9, 3, twice_m)
    matrix = hamiltonian(dets) - average * np.eye(len(dets))
    SECTOR[twice_m] = (dets, matrix, *np.linalg.eigh(matrix))
for high in (6, 8, 10):        # rotational invariance: levels repeat at lower M_J
    distance = abs(SECTOR[high][2][:, None] - SECTOR[high - 2][2][None, :]).min(axis=1)
    assert distance.max() < 1e-9


def ground_state(twice_m):
    dets = determinants(10, 2, twice_m)
    values, vectors = np.linalg.eigh(hamiltonian(dets))
    return dets, values[0], vectors[:, 0]


ground_energy = {m: ground_state(m)[1] for m in (6, 8, 10)}
assert abs(ground_energy[6] - ground_energy[8]) < 1e-9      # ground level has J = 4
assert ground_energy[10] > ground_energy[8] + 1e-3


def excite(twice_m):
    """Dipole-excited state, sum over q of T_q/sqrt(3), split by final sector."""
    dets, _, state = ground_state(twice_m)
    parts = {}
    for q in (-1, 0, 1):
        index = {det: n for n, det in enumerate(SECTOR[twice_m + 2 * q][0])}
        vector = np.zeros(len(index))
        for p in range(10):
            for i in range(10, 24):
                (_, md, sd), (_, mf, sf) = ORBITALS[p], ORBITALS[i]
                if sd != sf or mf - md != q:
                    continue
                for det, amplitude in zip(dets, state):
                    sign, new = move(det, (p,), (i,))
                    if sign:
                        vector[index[new]] += (sign * amplitude
                                               * tensor(3, mf, 1, 2, md) / 3 ** 0.5)
        parts[twice_m + 2 * q] = vector
    return parts


def exact_lines(parts):
    """Lines from dense diagonalisation, degenerate levels merged."""
    values = np.concatenate([SECTOR[m][2] for m in parts])
    amplitude = np.concatenate([SECTOR[m][3].T @ parts[m] for m in parts])
    order = np.argsort(values)
    begin = np.flatnonzero(np.r_[True, np.diff(values[order]) > 1e-8])
    weight = np.add.reduceat(amplitude[order] ** 2, begin)
    return values[order][begin], weight, amplitude, order, begin


def green(z, energy, weight):
    return (weight / (np.asarray(z)[..., None] - energy)).sum(axis=-1)


parts = excite(8)
start = np.concatenate(list(parts.values()))
H = block_diag(*[SECTOR[m][1] for m in parts])
modes = block_diag(*[SECTOR[m][3] for m in parts])
mode_energy = np.concatenate([SECTOR[m][2] for m in parts])
energy, weight, amplitude, order, begin = exact_lines(parts)
norm2 = float(start @ start)
assert abs(norm2 - 12 / 7) < 1e-10                 # dipole sum rule for 12 f holes
reached = weight > 1e-16 * norm2
n_lines = int(reached.sum())
assert n_lines == len(SECTOR[6][0]) - len(determinants(9, 3, 12))   # J = 3, 4, 5 levels
low, high = energy[reached][0], energy[reached][-1]
grid = np.linspace(low - 3, high + 3, 1201)
other = exact_lines(excite(6))                     # another M_J: same spectrum
assert np.allclose(green(grid + 0.2j, energy, weight),
                   green(grid + 0.2j, other[0], other[1]), atol=1e-8)
centre = (mode_energy.max() + mode_energy.min()) / 2
half = (mode_energy.max() - mode_energy.min()) / 2


def lanczos(steps, reorthogonalise):
    basis = np.zeros((steps + 1, len(start)))
    a, b = np.zeros(steps), np.zeros(steps)
    basis[0] = start / np.linalg.norm(start)
    for n in range(steps):
        vector = H @ basis[n]
        if n:
            vector -= b[n - 1] * basis[n - 1]
        a[n] = basis[n] @ vector
        vector -= a[n] * basis[n]
        if reorthogonalise:
            for _ in range(2):
                vector -= (basis[:n + 1] @ vector) @ basis[:n + 1]
        b[n] = np.linalg.norm(vector)
        basis[n + 1] = vector / b[n]
    return a, b, basis


def ritz(a, b, steps):
    matrix = np.diag(a[:steps]) + np.diag(b[:steps - 1], 1) + np.diag(b[:steps - 1], -1)
    return np.linalg.eigh(matrix)


def continued_fraction(z, a, b, steps):
    tail = 0.0
    for n in range(steps - 1, -1, -1):
        tail = (b[n - 1] ** 2 if n else norm2) / (z - a[n] - tail)
    return tail


def convergents(z, a, b):
    """Yield G_M and b_M*y_M for M = 1, 2, ... in one forward pass."""
    pivot = z - a[0]
    last = 1 / pivot
    value = norm2 * last
    for n in range(len(a)):
        coupling = b[n] * last
        yield value, coupling
        if n + 1 < len(a):
            pivot = z - a[n + 1] - b[n] ** 2 / pivot
            value = value + norm2 * coupling ** 2 / pivot
            last = coupling / pivot


def first_below(errors, tolerance):
    hits = np.flatnonzero(np.array(errors) <= tolerance)
    assert hits.size
    return int(hits[0]) + 1


a_full, b_full, v_full = lanczos(2 * n_lines, True)
long_run = 6 * n_lines
a_plain, b_plain, v_plain = lanczos(long_run, False)

# Power moments of (H-centre)/half from H itself and from M Ritz values.
scaled = (H - centre * np.eye(len(H))) / half
for steps in (3, 5):
    nodes, vectors = ritz(a_full, b_full, steps)
    nodes = (nodes - centre) / half
    vector, direct = start.copy(), []
    for _ in range(2 * steps + 1):
        direct.append(start @ vector)
        vector = scaled @ vector
    gauss = [norm2 * float(vectors[0] ** 2 @ nodes ** k) for k in range(2 * steps + 1)]
    mismatch = abs(np.array(direct) - np.array(gauss))
    defect = norm2 * np.prod((b_full[:steps] / half) ** 2)
    assert mismatch[:-1].max() < 1e-12
    assert np.isclose(direct[-1] - gauss[-1], defect, rtol=1e-5)

# Convergence with broadening: true error, computable bound, Chebyshev bound.
table = []
for gamma in BROADENINGS:
    z = grid + 1j * gamma
    exact = green(z, energy, weight)
    spectrum = -exact.imag / np.pi
    peak = spectrum.max()
    w = (z - centre) / half
    s = np.sqrt(w * w - 1)
    rho = np.maximum(abs(w + s), abs(w - s))
    prefactor = 4 * norm2 / (half * abs(s) * (1 - 1 / rho))
    true_error, estimate = [], []
    for steps, (value, coupling) in enumerate(convergents(z, a_full, b_full), 1):
        gap = abs(exact - value)
        residual = norm2 * abs(coupling) ** 2 / gamma
        assert np.all(gap <= residual * (1 + 1e-8) + 1e-9)
        assert np.all(gap <= prefactor * rho ** (-2.0 * steps) + 1e-9)
        true_error.append(abs((exact - value).imag).max() / np.pi / peak)
        estimate.append(residual.max() / np.pi / peak)
        if steps == 40:
            assert np.allclose(value, continued_fraction(z, a_full, b_full, 40), atol=1e-9)
    plain_error = [abs((exact - value).imag).max() / np.pi / peak
                   for value, _ in convergents(z, a_plain, b_plain)]
    assert plain_error[-1] < 1e-9
    prior = np.log(prefactor / (np.pi * LOOSE * peak)) / (2 * np.log(rho))
    table.append((gamma, grid[spectrum.argmax()], peak, first_below(true_error, LOOSE),
                  first_below(estimate, LOOSE), int(np.ceil(prior.max())),
                  first_below(plain_error, LOOSE), first_below(true_error, TIGHT),
                  first_below(plain_error, TIGHT), plain_error[-1]))
needed = [row[3] for row in table]
assert all(x > y for x, y in zip(needed, needed[1:]))
assert all(row[3] <= row[4] and row[3] <= row[5] for row in table)
assert table[0][8] > table[0][7]          # lost orthogonality delays convergence

# Exact error formula after 20 steps.
z = grid + 0.4j
left = green(z, energy, weight) - continued_fraction(z, a_full, b_full, 20)
coupling = [c for _, c in convergents(z, a_full[:20], b_full[:20])][-1]
right = norm2 * coupling ** 2 * green(z, mode_energy, (modes.T @ v_full[20]) ** 2)
assert np.allclose(left, right, atol=1e-9)
worst = int(abs(left).argmax())

# Orthogonality: largest overlap of each vector with all earlier ones.
loss = np.tril(abs(v_plain @ v_plain.T), -1).max(axis=1)
loss_full = np.tril(abs(v_full @ v_full.T), -1).max()
assert loss_full < 1e-12 and loss.max() > 0.5
onset, total = int(np.argmax(loss > 1e-8)), int(np.argmax(loss > 0.5))
for steps in (n_lines, onset):            # overlap times Ritz residual stays at rounding
    _, vectors = ritz(a_plain, b_plain, steps)
    overlap = abs(vectors.T @ (v_plain[:steps] @ v_plain[steps]))
    residual = b_plain[steps - 1] * abs(vectors[-1])
    assert (overlap * residual).max() < 1e-11
culprit = int(overlap.argmax())
assert residual[culprit] < 1e-3

# Chebyshev moments of the plain run for every M until orthogonality is long gone:
# orders below 2M are conserved, order 2M is missed by (norm2/2) prod (2 b_j/half)^2.
late = total + 20
previous, current = start, scaled @ start
direct = [start @ previous, start @ current]
while len(direct) < 2 * late + 50:
    previous, current = current, 2 * (scaled @ current) - previous
    direct.append(start @ current)
direct = np.array(direct)
conserved, found = [], []
for steps in range(1, late + 1):
    nodes, vectors = ritz(a_plain, b_plain, steps)
    angle = np.arccos(np.clip((nodes - centre) / half, -1, 1))
    gauss = norm2 * (np.cos(np.outer(np.arange(len(direct)), angle)) @ vectors[0] ** 2)
    mismatch = direct - gauss
    conserved.append(abs(mismatch[:2 * steps]).max())
    found.append(mismatch[2 * steps])
beyond = abs(mismatch[2 * late:]).max()
found = np.array(found)
predicted = norm2 / 2 * np.cumprod((2 * b_plain[:late] / half) ** 2)
assert max(conserved) < 1e-9
assert abs(found - predicted).max() < 1e-9 and predicted.max() > 1e-3
visible = int(np.flatnonzero(predicted > 1e-6)[-1]) + 1

# Repeated poles: their summed weight is the weight of the true line.
nodes, vectors = ritz(a_plain, b_plain, long_run)
node_weight = norm2 * vectors[0] ** 2
distinct = 1 + int((np.diff(nodes) > 1e-8).sum())
strong = np.flatnonzero(weight > 0.01 * norm2)
deviation = max(abs(node_weight[abs(nodes - energy[n]) < 1e-5].sum()
                    - weight[abs(energy - energy[n]) < 1e-5].sum()) for n in strong)
assert deviation < 1e-8 and distinct < long_run
top = int(weight.argmax())
copies = np.sort(node_weight[abs(nodes - energy[top]) < 1e-5])[::-1]
copies_low = int((abs(nodes - low) < 1e-5).sum())
assert copies_low >= 2

# Part of each fully reorthogonalised vector outside the exact Krylov space.
product = amplitude[:, None] * (modes.T @ v_full.T)
inside = np.add.reduceat(product[order], begin, axis=0)[reached]
outside = 1 - (inside ** 2 / weight[reached][:, None]).sum(axis=0)
escape = int(np.argmax(outside > 0.5)) + 1

print("F2, F4, F6 (ff):", *F_FF.values(), "eV")
print("F2, F4 (df):", *F_DF.values(), "eV; G1, G3, G5 (df):", *G_DF.values(), "eV")
print("spin-orbit constants 3d, 4f:", ZETA[2], ZETA[3], "eV")
print("sector dimensions M_J = 3, 4, 5:", *[len(SECTOR[m][0]) for m in parts])
print("dimension of the Lanczos problem:", len(start))
print(f"configuration average before shift: {average:.4f} eV")
print("distinct lines reached (J = 3, 4, 5):", n_lines)
print(f"lowest and highest line: {low:.4f}, {high:.4f} eV")
print(f"spectral centre c, half width h: {centre:.4f}, {half:.4f} eV")
print(f"total weight N^2: {norm2:.6f} (dimensionless)")
print(f"weakest reached line / total weight: {weight[reached].min() / norm2:.2e}")
print("a_1..a_4:", *[f"{x:.4f}" for x in a_full[:4]], "eV")
print("b_1..b_4:", *[f"{x:.4f}" for x in b_full[:4]], "eV")
nodes5, vectors5 = ritz(a_full, b_full, 5)
x5 = (nodes5 - centre) / half
vector, power = start.copy(), []
for _ in range(11):
    power.append(start @ vector)
    vector = scaled @ vector
gauss5 = [norm2 * float(vectors5[0] ** 2 @ x5 ** k) for k in range(11)]
print("M=5, moments of (H-c)/h, largest mismatch k<=9:",
      f"{max(abs(p - g) for p, g in zip(power[:10], gauss5)):.1e}")
print(f"M=5, moment 10 exact, from 5 poles: {power[10]:.8f}, {gauss5[10]:.8f}")
print(f"M=5, moment 10 defect: found {power[10] - gauss5[10]:.6e},"
      f" product formula {norm2 * np.prod((b_full[:5] / half) ** 2):.6e}")
for row in table:
    print(f"gamma {row[0]} eV: highest grid point at {row[1]:.3f} eV, height {row[2]:.5f} /eV")
    print(f"  steps to 1e-3: reorthogonalised {row[3]}, residual bound {row[4]},"
          f" Chebyshev bound {row[5]}, plain {row[6]}")
    print(f"  steps to 1e-8: reorthogonalised {row[7]}, plain {row[8]};"
          f" plain error at end {row[9]:.1e}")
point = table[2][1] + 0.4j
print(f"I at {point.real:.3f} eV, gamma 0.4 eV, exact:"
      f" {-green(point, energy, weight).imag / np.pi:.6f} /eV")
for steps in (5, 10, 20, 40):
    value = -continued_fraction(point, a_full, b_full, steps).imag / np.pi
    print(f"  continued fraction, M={steps}: {value:.6f} /eV")
print(f"M=20, gamma 0.4 eV, largest |G-G_M|: {abs(left[worst]):.6f} /eV"
      f" at {grid[worst]:.3f} eV")
print(f"  error formula there: {abs(right[worst]):.6f} /eV; residual bound"
      f" {norm2 * abs(coupling[worst]) ** 2 / 0.4:.6f} /eV")
print("plain run: first vector with overlap > 1e-8:", onset + 1, "; > 0.5:", total + 1)
print(f"reorthogonalised run, largest overlap: {loss_full:.1e}")
print(f"at onset: overlap {overlap[culprit]:.2e} with Ritz vector of residual"
      f" {residual[culprit]:.2e} eV")
print(f"  their product: {overlap[culprit] * residual[culprit]:.1e} eV")
print(f"plain, all M<={late}: largest Chebyshev moment mismatch k<2M {max(conserved):.1e}")
print(f"  last M with defect at k=2M above 1e-6: {visible};"
      f" found {found[visible - 1]:.4e}, formula {predicted[visible - 1]:.4e}")
print(f"  M={late}: defect formula at k=2M {predicted[-1]:.1e},"
      f" largest mismatch of next 50 {beyond:.1e}")
print(f"plain, M={long_run}: distinct poles {distinct}, copies of lowest line {copies_low}")
print(f"strongest line: {energy[top]:.4f} eV, weight {weight[top]:.8f}, copies {len(copies)}")
print("  largest copy weights (split set by the eigensolver):", *[f"{x:.3e}" for x in copies[:3]],
      f"; sum {copies.sum():.8f}")
print(f"lines above 1% of N^2: {len(strong)}, largest weight deviation {deviation:.1e}")
print("reorthogonalised: first vector mostly outside Krylov space:", escape)
print(f"  smallest b_j for j <= {n_lines}: {b_full[:n_lines].min():.3e} eV")
print("done: every assertion held")
```

Printed output:

```
F2, F4, F6 (ff): 12.0 8.0 6.0 eV
F2, F4 (df): 8.0 4.0 eV; G1, G3, G5 (df): 6.0 3.5 2.5 eV
spin-orbit constants 3d, 4f: 7.0 0.1 eV
sector dimensions M_J = 3, 4, 5: 287 226 165
dimension of the Lanczos problem: 678
configuration average before shift: -11.6008 eV
distinct lines reached (J = 3, 4, 5): 176
lowest and highest line: -12.3081, 18.9496 eV
spectral centre c, half width h: 3.3207, 15.6288 eV
total weight N^2: 1.714286 (dimensionless)
weakest reached line / total weight: 1.95e-10
a_1..a_4: 5.1450 3.3704 4.6053 0.5704 eV
b_1..b_4: 8.6444 3.8573 8.9950 7.5141 eV
M=5, moments of (H-c)/h, largest mismatch k<=9: 4.4e-16
M=5, moment 10 exact, from 5 poles: 0.02955738, 0.02874761
M=5, moment 10 defect: found 8.097739e-04, product formula 8.097739e-04
gamma 0.1 eV: highest grid point at 14.436 eV, height 0.80457 /eV
  steps to 1e-3: reorthogonalised 191, residual bound 212, Chebyshev bound 798, plain 188
  steps to 1e-8: reorthogonalised 236, plain 257; plain error at end 2.1e-14
gamma 0.2 eV: highest grid point at 14.467 eV, height 0.45215 /eV
  steps to 1e-3: reorthogonalised 131, residual bound 169, Chebyshev bound 395, plain 133
  steps to 1e-8: reorthogonalised 223, plain 238; plain error at end 8.8e-15
gamma 0.4 eV: highest grid point at 14.467 eV, height 0.25761 /eV
  steps to 1e-3: reorthogonalised 84, residual bound 109, Chebyshev bound 195, plain 82
  steps to 1e-8: reorthogonalised 171, plain 174; plain error at end 4.1e-15
gamma 0.8 eV: highest grid point at 12.915 eV, height 0.16299 /eV
  steps to 1e-3: reorthogonalised 47, residual bound 59, Chebyshev bound 96, plain 47
  steps to 1e-8: reorthogonalised 108, plain 109; plain error at end 3.6e-15
I at 14.467 eV, gamma 0.4 eV, exact: 0.257608 /eV
  continued fraction, M=5: 0.039230 /eV
  continued fraction, M=10: 0.103770 /eV
  continued fraction, M=20: 0.262556 /eV
  continued fraction, M=40: 0.258830 /eV
M=20, gamma 0.4 eV, largest |G-G_M|: 0.294543 /eV at -4.690 eV
  error formula there: 0.294543 /eV; residual bound 5.913305 /eV
plain run: first vector with overlap > 1e-8: 56 ; > 0.5: 267
reorthogonalised run, largest overlap: 3.6e-16
at onset: overlap 1.78e-08 with Ritz vector of residual 4.39e-09 eV
  their product: 7.8e-17 eV
plain, all M<=286: largest Chebyshev moment mismatch k<2M 1.1e-12
  last M with defect at k=2M above 1e-6: 62; found 1.1638e-06, formula 1.1638e-06
  M=286: defect formula at k=2M 3.9e-58, largest mismatch of next 50 5.1e-13
plain, M=1056: distinct poles 377, copies of lowest line 11
strongest line: 14.4431 eV, weight 0.22127169, copies 5
  largest copy weights (split set by the eigensolver): 2.213e-01 8.250e-33 4.152e-35 ; sum 0.22127169
lines above 1% of N^2: 21, largest weight deviation 2.4e-14
reorthogonalised: first vector mostly outside Krylov space: 154
  smallest b_j for j <= 176: 2.439e+00 eV
done: every assertion held
```
